# Optimum convergence angle and minimum probe diameter in electron-beam lithography: test program

```python
"""Optimum electron probe from diffraction and spherical aberration.

Result under test: for d^2 = (a*lam/alpha)^2 + (b*Cs*alpha^3)^2 the minimum is at
  alpha_opt = (a/(sqrt(3)*b))^(1/4) * (lam/Cs)^(1/4)
  d_min     = (2/sqrt(3)) * a^(3/4) * (sqrt(3)*b)^(1/4) * Cs^(1/4) * lam^(3/4)
lam: electron wavelength, Cs: spherical aberration coefficient,
alpha: convergence half-angle (rad), a = 0.61, b = 0.5.
The exponents are also tested against a wave-optical probe calculation.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import j0, j1, k1

REST = const.m_e * const.c**2 / const.e
HC = const.h * const.c / const.e * 1e9
HBARC = HC / (2 * np.pi)
A_DIFF, B_SPH = 0.61, 0.5


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


def wavelength(energy):
    return HC / np.sqrt(energy * (energy + 2 * REST))


def best_angle(diameter):
    """Minimize a diameter function over the half-angle, 0.1 to 100 mrad."""
    res = minimize_scalar(lambda u: np.log(diameter(np.exp(u))),
                          bounds=(np.log(1e-4), np.log(0.1)), method="bounded",
                          options={"xatol": 1e-10})
    return np.exp(res.x), np.exp(res.fun)


# Example parameters: rough typical values for a 100 keV beam writer
energy = 1.0e5
cs = 50e6
cc = 40e6
energy_width = 0.7
brightness_cm = 1e9                  # A/(cm^2 sr)
brightness = brightness_cm * 1e-14   # A/(nm^2 sr)
current = 1e-10                      # A
film = 30.0
loss = 20.0

# Wavelength against h/(gamma m v)
lam = wavelength(energy)
gamma = 1 + energy / REST
speed = const.c * np.sqrt(1 - 1 / gamma**2)
assert close(lam, const.h / (gamma * const.m_e * speed) * 1e9, 1e-9)

# Closed-form optimum
alpha_opt = (A_DIFF / (np.sqrt(3) * B_SPH))**0.25 * (lam / cs)**0.25
d_min = (2 / np.sqrt(3) * A_DIFF**0.75 * (np.sqrt(3) * B_SPH)**0.25
         * cs**0.25 * lam**0.75)


# Diffraction: Fourier integral over a uniformly filled disc, x = r*alpha/lam
def disc_amplitude(x):
    return quad(lambda t: 2 * np.cos(t)**2 * np.cos(2 * np.pi * x * np.sin(t)),
                -np.pi / 2, np.pi / 2)[0] / np.pi


dark_ring = brentq(disc_amplitude, 0.5, 0.7)
fwhm = 2 * brentq(lambda x: disc_amplitude(x)**2 - 0.5, 0.1, 0.4)
assert close(dark_ring, A_DIFF, 2e-3)
for x in (0.2, 0.45, 0.9):
    v = 2 * np.pi * x
    assert abs(disc_amplitude(x) - 2 * j1(v) / v) < 1e-8

# Least confusion: find the plane where the ray bundle is narrowest
ray = np.linspace(0, alpha_opt, 4001)
waist = minimize_scalar(lambda z: np.max(np.abs(cs * ray**3 - z * ray)),
                        bounds=(0, 2 * cs * alpha_opt**2), method="bounded",
                        options={"xatol": 1e-7})
assert close(2 * waist.fun, B_SPH * cs * alpha_opt**3, 1e-4)
assert close(waist.x, 0.75 * cs * alpha_opt**2, 1e-4)


# Direct minimization of the combined diameter, for three combination powers
def combined(alpha, power=2.0, a=A_DIFF, lam_=lam, cs_=cs):
    return ((a * lam_ / alpha)**power
            + (B_SPH * cs_ * alpha**3)**power)**(1 / power)


alpha_num, d_num = best_angle(combined)
assert close(alpha_num, alpha_opt, 1e-5) and close(d_num, d_min, 1e-9)
d_diff = A_DIFF * lam / alpha_num
d_sph = B_SPH * cs * alpha_num**3
assert close(d_diff / d_sph, np.sqrt(3), 1e-4)
power_results = {}
for p in (1.0, 2.0, 4.0):
    ang, dia = best_angle(lambda al: combined(al, power=p))
    ang_formula = (A_DIFF * lam / (3**(1 / p) * B_SPH * cs))**0.25
    assert close(ang, ang_formula, 1e-5)
    assert close(dia, (4 / 3)**(1 / p) * A_DIFF * lam / ang_formula, 1e-8)
    power_results[p] = (ang, dia)
penalty = {}
for x in (0.5, 1.5, 2.0):
    penalty[x] = combined(x * alpha_num) / d_num
    assert close(penalty[x], np.sqrt((3 * x**-2 + x**6) / 4), 1e-4)
ring_alpha, ring_d = best_angle(lambda al: combined(al, a=2 * A_DIFF))
half_cs = best_angle(lambda al: combined(al, cs_=cs / 2))[1] / d_num
half_lam = best_angle(lambda al: combined(al, lam_=lam / 2))[1] / d_num

# Wave-optical probe: diameter that holds half of the current
nodes, weights = np.polynomial.legendre.leggauss(90)
nodes, weights = (nodes + 1) / 2, weights / 2
radius = np.linspace(0, 1.6, 641)


def half_current_diameter(lam_, cs_, alpha, focus):
    k = 2 * np.pi / lam_
    theta = alpha * nodes
    phase = k * (cs_ * theta**4 / 4 - focus * theta**2 / 2)
    source = alpha * weights * theta * np.exp(-1j * phase)
    psi = j0(k * np.outer(radius, theta)) @ source
    inside = cumulative_trapezoid(np.abs(psi)**2 * radius, radius, initial=0)
    inside *= 2 * k**2 / alpha**2    # total current normalized to one
    if inside[-1] < 0.5:             # continuous penalty outside the grid
        return 2 * radius[-1] * (1.5 - inside[-1])
    return 2 * np.sqrt(np.interp(0.5, inside, radius**2))


v_half = brentq(lambda v: j0(v)**2 + j1(v)**2 - 0.5, 0.5, 3)
assert close(half_current_diameter(lam, 0.0, alpha_opt, 0.0),
             v_half * lam / (np.pi * alpha_opt), 1e-3)


def wave_optimum(lam_, cs_):
    def width(q):                    # q = ln(alpha in mrad), focus/(Cs alpha^2)
        al = 1e-3 * np.exp(q[0])
        return half_current_diameter(lam_, cs_, al, q[1] * cs_ * al**2)
    scan = [(width((u, f)), u, f) for u in np.linspace(np.log(1.5), np.log(12), 14)
            for f in np.linspace(0, 1.2, 9)]
    best = None
    for _, u, f in sorted(scan)[:3]:
        start = np.array([[u, f], [u + 0.1, f], [u, f + 0.08]])
        res = minimize(width, start[0], method="Nelder-Mead",
                       options={"initial_simplex": start, "xatol": 1e-4,
                                "fatol": 1e-7, "maxiter": 120})
        if best is None or res.fun < best.fun:
            best = res
    return 1e-3 * np.exp(best.x[0]), best.fun


lam_slow = wavelength(2.0e4)
wave_alpha, wave_d = wave_optimum(lam, cs)
alpha_cs, d_cs = wave_optimum(lam, cs / 10)
alpha_lam, d_lam = wave_optimum(lam_slow, cs)
slope_d_cs = np.log(wave_d / d_cs) / np.log(10)
slope_a_cs = np.log(wave_alpha / alpha_cs) / np.log(10)
slope_d_lam = np.log(d_lam / wave_d) / np.log(lam_slow / lam)
slope_a_lam = np.log(alpha_lam / wave_alpha) / np.log(lam_slow / lam)
# The minimum is flat in angle, so its position is less sharp than its depth
assert abs(slope_d_cs - 0.25) < 0.005 and abs(slope_d_lam - 0.75) < 0.01
assert abs(slope_a_cs + 0.25) < 0.03 and abs(slope_a_lam - 0.25) < 0.03
wave_at_rule = minimize_scalar(
    lambda f: half_current_diameter(lam, cs, alpha_opt, f * cs * alpha_opt**2),
    bounds=(0, 1.5), method="bounded").fun

# Source image: current from brightness integrated over area and solid angle
d_source = 2 / (np.pi * alpha_opt) * np.sqrt(current / brightness)
cone = quad(lambda t: 2 * np.pi * np.sin(t) * np.cos(t), 0, alpha_opt)[0]
assert close(brightness * np.pi * d_source**2 / 4 * cone, current, 1e-4)
current_equal = brightness * np.pi**2 * d_min**2 * alpha_opt**2 / 4


def source_diameter(alpha):
    return 2 / (np.pi * alpha) * np.sqrt(current / brightness)


alpha_src, d_src = best_angle(
    lambda al: np.hypot(combined(al), source_diameter(al)))
numerator = np.sqrt((A_DIFF * lam)**2 + 4 * current / (np.pi**2 * brightness))
assert close(alpha_src, (numerator / (np.sqrt(3) * B_SPH * cs))**0.25, 1e-5)

# Chromatic disc: formula against the change of squared momentum
chroma = (cc * energy_width / energy * (1 + energy / REST)
          / (1 + energy / (2 * REST)))
p2 = [(e + REST)**2 - REST**2 for e in
      (energy - energy_width / 2, energy, energy + energy_width / 2)]
assert close(chroma, cc * (p2[2] - p2[0]) / p2[1], 1e-6)
d_chrom = chroma * alpha_opt
alpha_all, d_all = best_angle(lambda al: np.sqrt(
    combined(al)**2 + source_diameter(al)**2 + (chroma * al)**2))
assert d_all > d_src > d_min

focus_equal = d_min / (2 * alpha_opt)
spacing = speed * const.e / current  # m

# Elastic scattering in SiO2: screened Born cross-section per atom
# (rough estimate: it depends strongly on the assumed screening length)
density = 2.2                        # g/cm^3, rough
formula_mass = 28.085 + 2 * 15.999   # g/mol
units = density * const.N_A / formula_mass * 1e-21
bohr = const.physical_constants["Bohr radius"][0] * 1e9
k_beam = 2 * np.pi / lam


def cross_section(z, angle):
    """Cross-section for scattering by less than the given angle, nm^2."""
    mu2 = (z**(1 / 3) / (0.885 * bohr))**2
    q2 = (2 * k_beam * np.sin(angle / 2))**2
    return (4 * np.pi * (gamma * z / (bohr * k_beam))**2
            * (1 / mu2 - 1 / (mu2 + q2)))


for z in (8, 14):
    mu2 = (z**(1 / 3) / (0.885 * bohr))**2
    direct = quad(lambda t: 2 * np.pi * np.sin(t) * (2 * gamma * z / bohr
                  / ((2 * k_beam * np.sin(t / 2))**2 + mu2))**2,
                  0, np.pi, points=[0.01, 0.03, 0.1, 0.5], limit=300)[0]
    assert close(direct, cross_section(z, np.pi), 1e-6)


def inverse_path(angle):
    return units * (cross_section(14, angle) + 2 * cross_section(8, angle))


free_path = 1 / inverse_path(np.pi)
scattered = 1 - np.exp(-film / free_path)
median_angle = brentq(lambda t: inverse_path(t) * free_path - 0.5, 1e-4, 1)
shift = median_angle * film / 2

# Outer range of energy transfer: spectrum of the passing electron's field
transfer = gamma * HBARC * (speed / const.c) / loss
wave_number = loss / (HBARC * speed / const.c)


def field(path):
    return gamma * transfer / (transfer**2 + (gamma * path)**2)**1.5


reach = 60 * transfer
spectrum = quad(lambda s: field(s) * np.cos(wave_number * s), 0, reach, limit=500)[0]
static = quad(field, 0, reach, limit=500)[0]
assert close(spectrum / static, k1(1.0), 2e-3)

scale = cs**0.25 * lam**0.75
angle_scale = (lam / cs)**0.25
print(f"beam energy: {energy/1e3:.0f} keV")
print(f"Cs: {cs/1e6:.0f} mm; Cc: {cc/1e6:.0f} mm")
print(f"energy width: {energy_width:.1f} eV")
print(f"brightness: {brightness_cm:.1e} A/(cm^2 sr)")
print(f"beam current: {current*1e9:.2f} nA")
print(f"wavelength: {lam*1e3:.4f} pm")
print(f"first dark ring radius: {dark_ring:.4f} lam/alpha")
print(f"diffraction FWHM: {fwhm:.4f} lam/alpha")
print(f"(lam/Cs)^(1/4): {angle_scale*1e3:.4f} mrad")
print(f"Cs^(1/4) lam^(3/4): {scale:.4f} nm")
print(f"angle prefactor: {alpha_opt/angle_scale:.4f}")
print(f"diameter prefactor: {d_min/scale:.4f}")
print(f"optimum half-angle: {alpha_opt*1e3:.4f} mrad")
print(f"optimum half-angle: {np.degrees(alpha_opt):.4f} degree")
print(f"minimum diameter: {d_min:.4f} nm = {d_min*10:.3f} angstrom")
print(f"diffraction part at optimum: {d_diff:.4f} nm")
print(f"spherical part at optimum: {d_sph:.4f} nm")
print(f"least-confusion focus shift: {waist.x:.1f} nm")
for x, ratio in penalty.items():
    print(f"d/d_min at {x:.1f} alpha_opt: {ratio:.4f}")
print(f"d_min ratio, Cs halved: {half_cs:.4f}")
print(f"d_min ratio, wavelength halved: {half_lam:.4f}")
for p, (ang, dia) in power_results.items():
    print(f"power p={p:.0f}: alpha {ang*1e3:.4f} mrad, d {dia:.4f} nm")
print(f"a=1.22, p=2: alpha {ring_alpha*1e3:.4f} mrad, d {ring_d:.4f} nm")
print(f"wave optimum half-angle: {wave_alpha*1e3:.3f} mrad")
print(f"wave half-current diameter: {wave_d:.4f} nm")
print(f"wave angle prefactor: {wave_alpha/angle_scale:.3f}")
print(f"wave diameter prefactor: {wave_d/scale:.4f}")
print(f"wave diameter at rule's angle: {wave_at_rule:.4f} nm")
print(f"wave exponents of d: Cs {slope_d_cs:.4f}, lam {slope_d_lam:.4f}")
print(f"wave exponents of alpha: Cs {slope_a_cs:.3f}, lam {slope_a_lam:.3f}")
print(f"chromatic diameter at alpha_opt: {d_chrom:.4f} nm")
print(f"source image at alpha_opt: {d_source:.4f} nm")
print(f"current for source image = d_min: {current_equal*1e9:.4f} nA")
print(f"with source: alpha {alpha_src*1e3:.4f} mrad, d {d_src:.4f} nm")
print(f"all four terms: alpha {alpha_all*1e3:.4f} mrad, d {d_all:.4f} nm")
print(f"focus error for geometrical blur = d_min: {focus_equal:.1f} nm")
print(f"mean electron spacing along beam: {spacing:.3f} m")
print(f"SiO2 film: {film:.0f} nm, density {density:.1f} g/cm^3")
print(f"elastic mean free path in SiO2: {free_path:.1f} nm")
print(f"fraction scattered elastically: {100*scattered:.1f} %")
print(f"median elastic angle: {median_angle*1e3:.1f} mrad")
print(f"exit shift after mid-film scattering: {shift:.3f} nm")
print(f"outer transfer range, {loss:.0f} eV loss: {transfer:.2f} nm")
print("done: every assertion held")
```

Output:

```
beam energy: 100 keV
Cs: 50 mm; Cc: 40 mm
energy width: 0.7 eV
brightness: 1.0e+09 A/(cm^2 sr)
beam current: 0.10 nA
wavelength: 3.7014 pm
first dark ring radius: 0.6098 lam/alpha
diffraction FWHM: 0.5145 lam/alpha
(lam/Cs)^(1/4): 2.9333 mrad
Cs^(1/4) lam^(3/4): 1.2619 nm
angle prefactor: 0.9161
diameter prefactor: 0.7689
optimum half-angle: 2.6872 mrad
optimum half-angle: 0.1540 degree
minimum diameter: 0.9702 nm = 9.702 angstrom
diffraction part at optimum: 0.8402 nm
spherical part at optimum: 0.4851 nm
least-confusion focus shift: 270.8 nm
d/d_min at 0.5 alpha_opt: 1.7332
d/d_min at 1.5 alpha_opt: 1.7835
d/d_min at 2.0 alpha_opt: 4.0234
d_min ratio, Cs halved: 0.8409
d_min ratio, wavelength halved: 0.5946
power p=1: alpha 2.3424 mrad, d 1.2852 nm
power p=2: alpha 2.6872 mrad, d 0.9702 nm
power p=4: alpha 2.8782 mrad, d 0.8430 nm
a=1.22, p=2: alpha 3.1956 mrad, d 1.6317 nm
wave optimum half-angle: 3.941 mrad
wave half-current diameter: 0.5643 nm
wave angle prefactor: 1.344
wave diameter prefactor: 0.4472
wave diameter at rule's angle: 0.7405 nm
wave exponents of d: Cs 0.2500, lam 0.7500
wave exponents of alpha: Cs -0.250, lam 0.250
chromatic diameter at alpha_opt: 0.8195 nm
source image at alpha_opt: 0.7492 nm
current for source image = d_min: 0.1677 nA
with source: alpha 2.8911 mrad, d 1.2082 nm
all four terms: alpha 2.6502 mrad, d 1.4740 nm
focus error for geometrical blur = d_min: 180.5 nm
mean electron spacing along beam: 0.263 m
SiO2 film: 30 nm, density 2.2 g/cm^3
elastic mean free path in SiO2: 141.3 nm
fraction scattered elastically: 19.1 %
median elastic angle: 27.7 mrad
exit shift after mid-film scattering: 0.415 nm
outer transfer range, 20 eV loss: 6.47 nm
done: every assertion held
```
